ANGULAR SAMPLING LAW FOR LAMINOGRAPHY OF A SLAB

The result to be derived: a flat layer of thickness t is turned about its own normal while a parallel X-ray beam crosses it at angle a to that normal. To resolve lateral half-periods down to d, the number of equally spaced projections over a full turn is

N = π (t/d) tan a.

The lateral size of the chip does not enter. Two derivations follow. At each stop marked PREDICT, cover the lines below it and commit to an answer before reading on.

CONVENTIONS

The z axis is the layer normal and also the rotation axis. The layer fills |z| ≤ t/2, and r = (x, y) is the lateral position. The angle a lies strictly between zero and a right angle.

Frequencies count cycles per length. The lateral frequency vector is k, with magnitude k and azimuth ψ. The frequency along the normal is ν. A half-period d is half of a full period 2d, so the highest lateral frequency is K = 1/(2d).

The projections are taken at azimuths φ_j = 2πj/N, with j = 0, 1, ..., N − 1 and N even. The unit vector e_j = (cos φ_j, sin φ_j) gives the lateral heading of the beam in the frame of the chip. The contrast f(r, z) adds up linearly along straight rays.

The worked case is a thinned logic layer with t = 2000 nm, d = 10 nm and a = 65°.

ROUTE 1: SAMPLES ALONG THE NORMAL IN FOURIER SPACE

Step 1. Write down one projection.

Label each ray by the point r where it crosses the mid-plane z = 0. At height z the ray has moved sideways by z tan a along e_j, and its path element is dz/cos a. The projection is therefore

P_j(r) = (1/cos a) ∫ f(r + z tan a e_j, z) dz.

PREDICT: Take the lateral Fourier transform of P_j. For one chosen k, how many values of ν does one projection reach?

One. A sideways shift by s multiplies the lateral transform by exp(2πi k·s). With f̂(k, z) for the lateral transform of the sheet at height z,

P̂_j(k) = (1/cos a) ∫ f̂(k, z) exp(2πi z tan a k·e_j) dz = (1/cos a) F(k, ν_j),

where F(k, ν) = ∫ f̂(k, z) exp(−2πiνz) dz is the full transform and

ν_j = −k tan a cos(φ_j − ψ).

Every projection thus supplies one sample of F on the vertical line above each k. The three-dimensional problem has split into separate one-dimensional problems, one for each k. In each of them the unknown is a depth profile of length t.

Step 2. Find the permitted spacing.

Uniform samples of F with spacing s along ν determine the depth profile repeated with period 1/s. The repeats do not overlap if 1/s ≥ t. The permitted spacing is therefore 1/t.

The samples ν_j are not uniform, because equal steps in φ give unequal steps in cos(φ − ψ). Route 1 adopts this criterion: no gap between neighbouring samples within the reached range may exceed 1/t, for any azimuth ψ and any k up to K.

PREDICT: Where along the vertical line is the widest gap, near ν = 0 or near the ends of the range?

Step 3. Compute the widest gap.

The difference of two cosines gives

|ν_(j+1) − ν_j| = 2k tan a sin(π/N) |sin(φ_j + π/N − ψ)|.

The last factor is largest when the mean azimuth of the two views is perpendicular to k. The two samples then lie on either side of ν = 0, and their distance is

g = 2k tan a sin(π/N).

A full turn crosses ν = 0 twice, so the second crossing might place a sample inside this gap. Check it in the direction just found. There the azimuths are φ = ψ + π/2 + (2m + 1)π/N with whole m, and the samples are

ν = k tan a sin((2m + 1)π/N).

Since N is even, an odd multiple of π/N differs from every multiple of π by at least π/N. No sample falls between −k tan a sin(π/N) and +k tan a sin(π/N). The second crossing repeats the samples of the first, and the gap g remains.

Step 4. Impose the criterion.

The gap grows with k, so the strictest case is k = K = 1/(2d). The condition g ≤ 1/t becomes

(1/d) tan a sin(π/N) ≤ 1/t, or sin(π/N) ≤ d/(t tan a).

For t tan a > d the threshold is

N_c = π / arcsin(d/(t tan a)).

Because arcsin x > x for 0 < x ≤ 1, N_c lies below π (t/d) tan a. The choice N = π (t/d) tan a therefore satisfies the criterion. Because arcsin(x)/x tends to 1 as x tends to 0, it also becomes the threshold itself when t tan a is much larger than d. This is the law.

PREDICT: Before using a calculator, decide whether the logic layer needs hundreds or thousands of views.

The ratio t/d is 200, and tan a is 2.145. The law gives N = 1347.4. The next even whole number is 1348, which corresponds to an angular step of 0.267°. The threshold N_c lies below the law by 0.0012 of a projection.

PREDICT: The side length of the chip is doubled, while t, d and a stay the same. What happens to N?

Nothing. A larger side length calls for a finer set of lateral frequencies k, and each projection must cover a larger area to supply them. Each k still has its own vertical line with N samples, and the profile on that line still has length t.

ROUTE 2: LEAKAGE BETWEEN SHEETS IN REAL SPACE

This route reconstructs the layer by shifting and averaging the images. It asks when a finite number of views creates false contrast.

Step 1. Put a single pattern in a single sheet.

Let a thin sheet at height z′ carry the pattern exp(2πi k·r). Apart from a constant factor, view j records on the mid-plane

exp(2πi k·(r + z′ tan a e_j)).

To focus on height z, read each image at r − z tan a e_j and average over all views. With h = z′ − z, the result is exp(2πi k·r) C, where

C = (1/N) Σ_j exp(i X cos(φ_j − ψ)) and X = 2πkh tan a.

If h = 0, every term equals 1 and C = 1: the sheet is in focus. If h ≠ 0, C is the amplitude with which one sheet leaks into the image of another.

PREDICT: What is the largest value of |X| inside the layer?

The two sheets can be at most t apart, and k can be at most 1/(2d). Hence

X_max = 2π · (1/(2d)) · t tan a = π (t/d) tan a.

This is a phase in radians. It has yet to be connected with a number of views.

Step 2. Separate geometry from sampling.

The Jacobi–Anger expansion reads

exp(iX cos θ) = Σ_n iⁿ J_n(X) exp(inθ),

with n running over all integers and J_n the Bessel function of order n.

PREDICT: Which orders n survive the average over N equally spaced azimuths?

Those divisible by N. For every other n the phasors exp(inφ_j) sum to zero. Since N is even, the orders +mN and −mN combine to give

C = J_0(X) + 2 Σ_(m≥1) i^(mN) J_(mN)(X) cos(mNψ).

The first term is the average over a continuous turn. It is the depth blur of the tilted geometry, and more views do not change it. The remaining terms come from the finite number of views. They depend on the azimuth ψ of the pattern and form the false contrast. The lowest of their orders is N.

Step 3. Find where a false term switches on.

Take X > 0; a negative X gives the same values, because all orders in C are even. Put s = ln X and u(s) = J_n(X) with n > 0. Bessel's equation becomes

d²u/ds² = (n² − X²) u.

PREDICT: What changes when X passes n?

The sign of the bracket. For small X, J_n(X) approaches (X/2)ⁿ/n!, so u starts positive with a positive slope. As long as X < n, the curvature has the sign of u. The slope therefore keeps growing, and u rises steadily without oscillating. Beyond X = n the curvature opposes u, which is the behaviour of an oscillation. The turning point is X = n.

Step 4. Keep the false terms below their turning points.

Route 2 adopts this criterion: every false term must stay on the rising side of its turning point for all pairs of sheets in the layer. The order N reaches its turning point first, so the condition is N ≥ X_max. The smallest N allowed is

N = π (t/d) tan a.

This is the same law. The lateral size has not entered, because C depends on k, h, a, ψ and N alone.

Step 5. See what the criterion buys.

Take the logic layer with N = 1348 and k = K. For two sheets a full 2000 nm apart, the first false term has the amplitude 2J_N = 0.077 at its worst azimuth. The focused pattern has amplitude 1.

PREDICT: The sheets are now 1900 nm apart instead. Does the false term fall slightly or steeply?

Steeply: it drops to 1.6 × 10⁻⁸. Since J_N rises steadily up to its turning point, every smaller separation gives a smaller value still. At the sampling limit, the first false term therefore acts mainly between sheets near opposite faces of the layer.

WHAT EACH ROUTE ASSUMES

Both routes assume:
– a parallel beam, straight rays and contrast that adds linearly along them;
– a rotation axis along the layer normal and a fixed angle a;
– an even number of equally spaced views over a full turn;
– lateral frequencies up to 1/(2d), recorded in every view over the whole area to be reconstructed.

Route 1 further assumes:
– the contrast is confined to the thickness t;
– the uniform-sampling limit 1/t may be applied to the widest local gap of a non-uniform set;
– t tan a is much larger than d, if the law is to be read as the threshold and not merely as a sufficient number.

Its criterion concerns the reached range |ν| ≤ k tan a. Frequencies outside that range are missed by every view, whatever the value of N.

Route 2 further assumes:
– reconstruction by shifting and averaging with equal weights;
– sheet separations of at most t;
– the turning point of the first false Bessel term as the limit of acceptable leakage.

It uses neither the sampling theorem nor a limit on gaps in Fourier space. Its criterion gives π (t/d) tan a directly, without the small-angle step of Route 1.